# Constant density of states below the crossing in a wurtzite Rashba band: a numerical check

```python
# Result under test: a 3D band with in-plane linear Rashba splitting,
#   H = hbar^2 kp^2/(2 m) + hbar^2 kz^2/(2 mz) + alpha (ky sx - kx sy),
# has a constant density of states (DOS)
#   g0 = kR sqrt(m mz) / (2 pi hbar^2),  kR = m alpha / hbar^2,
# for -ER < E < 0, with ER = m alpha^2 / (2 hbar^2) and E = 0 at the
# zone-centre crossing. kp: in-plane wavevector; kz: along the polar axis;
# sx, sy: Pauli matrices. Masses are in units of a reference mass m0, and
# h2m stands for hbar^2/m0. Both spin branches are counted.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf

mp.mp.dps = 30


def ring(m, alpha, h2m):
    """Ring radius and depth of the ring minimum below the crossing."""
    return m * alpha / h2m, m * alpha**2 / (2 * h2m)


def plateau(m, mz, alpha, h2m):
    return ring(m, alpha, h2m)[0] * np.sqrt(m * mz) / (2 * np.pi * h2m)


def dos_formula(E, m, mz, alpha, h2m):
    ER = ring(m, alpha, h2m)[1]
    x = np.sqrt(max(E, 0.0) / ER)
    return plateau(m, mz, alpha, h2m) * (1 + 2 / np.pi * (x - np.arctan(x)))


def count_formula(E, m, mz, alpha, h2m):
    ER = ring(m, alpha, h2m)[1]
    x = np.sqrt(max(E, 0.0) / ER)
    extra = 2 * x**3 / 3 + x - (1 + x**2) * np.arctan(x)
    return plateau(m, mz, alpha, h2m) * (E + ER + 2 * ER / np.pi * extra)


def thermal_ratio(t):
    """Effective density of states over its value without splitting."""
    return 1 + np.sqrt(np.pi * t) * np.exp(t) * erf(np.sqrt(t))


def count_quadrature(E, m, mz, alpha, h2m):
    """States below E per volume, summed over both branches."""
    kR = mp.mpf(m) * alpha / h2m
    a = mp.sqrt(kR**2 + 2 * mp.mpf(m) * E / h2m)
    pieces = [(-1, max(mp.mpf(0), kR - a), kR + a)]
    if a > kR:
        pieces.append((1, mp.mpf(0), a - kR))
    total = mp.mpf(0)
    for sign, low, high in pieces:
        def shell(k, sign=sign):
            rest = E - h2m * k**2 / (2 * mp.mpf(m)) - sign * alpha * k
            kz = mp.sqrt(max(mp.mpf(0), 2 * mp.mpf(mz) * rest / h2m))
            return k * kz / (2 * mp.pi**2)
        total += mp.quad(shell, [low, (low + high) / 2, high])
    return total


def dos_quadrature(E, m, mz, alpha, h2m):
    step = mp.mpf(ring(m, alpha, h2m)[1]) / 10000
    up = count_quadrature(E + step, m, mz, alpha, h2m)
    down = count_quadrature(E - step, m, mz, alpha, h2m)
    return float((up - down) / (2 * step))


# Dimensionless test case with unequal masses
m, mz, alpha = 0.8, 1.7, 0.9
case = (m, mz, alpha, 1.0)
kR, ER = ring(m, alpha, 1.0)
g0 = plateau(*case)

# Diagonalize the spin matrix on an in-plane momentum grid
points, half = 600, 2.4
h = 2 * half / points
axis = -half + h * np.arange(points)
kx, ky = np.meshgrid(axis + 0.37 * h, axis + 0.19 * h)
H = np.zeros((points, points, 2, 2), dtype=complex)
kinetic = (kx**2 + ky**2) / (2 * m)
H[..., 0, 0] = kinetic
H[..., 1, 1] = kinetic
H[..., 0, 1] = alpha * (ky + 1j * kx)
H[..., 1, 0] = alpha * (ky - 1j * kx)
levels = np.linalg.eigvalsh(H)
assert levels[..., 1].min() > 0
assert abs(levels.min() + ER) < 1e-4


def count_grid(E):
    kz = np.sqrt(2 * mz * np.clip(E - levels, 0, None))
    return 2 * kz.sum() * h**2 / (2 * np.pi)**3


grid_error = 0.0
for E in (-0.8 * ER, -0.5 * ER, -0.2 * ER, 0.3, 0.8):
    d = 0.03
    numeric = (count_grid(E + d) - count_grid(E - d)) / (2 * d)
    grid_error = max(grid_error, abs(numeric / dos_formula(E, *case) - 1))
    assert abs(count_grid(E) / count_formula(E, *case) - 1) < 2e-3
assert grid_error < 3e-3

# A single layer is not flat: its state count grows as a square root
for fraction in (0.25, 0.5, 0.8):
    counted = np.sum(levels < (fraction - 1) * ER) * h**2 / (2 * np.pi)**2
    expected = kR * np.sqrt(2 * m * fraction * ER) / np.pi
    assert abs(counted / expected - 1) < 5e-3

# High-precision quadrature: flat below, known growth above the crossing
flat_error = 0.0
for fraction in (-0.95, -0.5, -0.05):
    value = dos_quadrature(fraction * ER, *case)
    flat_error = max(flat_error, abs(value / g0 - 1))
assert flat_error < 1e-8
for fraction in (0.1, 1.0, 5.0):
    value = dos_quadrature(fraction * ER, *case)
    assert abs(value / dos_formula(fraction * ER, *case) - 1) < 1e-6
onset = dos_quadrature(0.01 * ER, *case) / g0 - 1
assert abs(onset / (2 / (3 * np.pi) * 0.01**1.5) - 1) < 0.01

# Nondegenerate carrier density from its momentum integral
for t in (0.05, 2.0):
    kT = ER / t
    kmax = kR + 12 * np.sqrt(m * kT)

    def weight(k):
        e = k**2 / (2 * m)
        both = np.exp(-(e - alpha * k) / kT) + np.exp(-(e + alpha * k) / kT)
        return k * both / (2 * np.pi)
    plane = quad(weight, 0, kmax, epsabs=0, epsrel=1e-10, limit=200)[0]
    zmax = 12 * np.sqrt(mz * kT)
    line = quad(lambda q: np.exp(-q**2 / (2 * mz * kT)) / np.pi, 0, zmax)[0]
    ordinary = 2 * m * np.sqrt(mz) * (kT / (2 * np.pi))**1.5
    assert abs(plane * line / (ordinary * thermal_ratio(t)) - 1) < 1e-7


# Cubic spin-orbit terms: alpha -> alpha + beta kz^2 - gamma kp^2
def cubic_shift(W_over_ER, m, mz, alpha, h2m, beta, gamma):
    kr = ring(m, alpha, h2m)[0]
    axial = mz / m * beta * kr**2 / alpha * (1 + W_over_ER / 2)
    planar = 6 * gamma * kr**2 / alpha * (1 + W_over_ER / 4)
    return axial - planar


def count_cubic(E, beta, gamma):
    """States per volume inside the deformed surface, by rays from the ring."""
    a1, c1 = np.sqrt(2 * m), np.sqrt(2 * mz)
    total, rays = 0.0, 64
    for phi in 2 * np.pi * np.arange(rays) / rays:
        def gap(s):
            k = kR + a1 * s * np.cos(phi)
            q = c1 * s * np.sin(phi)
            split = (alpha + beta * q**2 - gamma * k**2) * k
            return k**2 / (2 * m) + q**2 / (2 * mz) - split - E
        s = brentq(gap, 0, 0.95 * np.sqrt(ER), xtol=1e-14, rtol=1e-14)
        total += a1 * c1 * (kR * s**2 / 2 + a1 * np.cos(phi) * s**3 / 3)
    return total * 2 * np.pi / rays / (4 * np.pi**2)


small = 1e-4 * alpha / kR**2
for beta, gamma in ((small, 0.0), (0.0, small)):
    for fraction in (0.3, 0.6):
        E, d = (fraction - 1) * ER, 0.02 * ER
        slope = count_cubic(E + d, beta, gamma)
        slope = (slope - count_cubic(E - d, beta, gamma)) / (2 * d)
        predicted = cubic_shift(fraction, *case, beta, gamma)
        assert abs((slope / g0 - 1) / predicted - 1) < 0.02

# Example in eV and nm: rough typical values for n-type wurtzite GaN
h2m = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
m_ex, mz_ex, alpha_ex = 0.2, 0.2, 1e-3
example = (m_ex, mz_ex, alpha_ex, h2m)
k_ring, E_ring = ring(m_ex, alpha_ex, h2m)
g_plateau = plateau(*example)
assert abs(dos_quadrature(-0.4 * E_ring, *example) / g_plateau - 1) < 1e-8
n_cross = g_plateau * E_ring

T, mobility, eps_r, gap_eV = 300.0, 1000.0, 10.0, 3.4
beta_ex, gamma_ex = 1e-3, 3e-4
kT = sc.k * T / sc.e
t_ex = E_ring / kT
Nc_plain = 2 * m_ex * np.sqrt(mz_ex) * (kT / (2 * np.pi * h2m))**1.5
broadening = sc.hbar / (m_ex * sc.m_e * mobility * 1e-4)
mobility_needed = mobility * broadening / E_ring
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / eps_r
spacing = (3 / (4 * np.pi * n_cross))**(1 / 3)
bohr = h2m / (m_ex * coulomb)
donor = coulomb / (2 * bohr)
mott = (0.25 / bohr)**3
cubic_ex = cubic_shift(1.0, *example, beta_ex, gamma_ex)
tilt_field = E_ring * k_ring * 10

n_dev = 1e-3
E_F = brentq(lambda E: count_formula(E, *example) - n_dev, 0, 1, xtol=1e-14)
k_F = np.sqrt(2 * m_ex * E_F / h2m)
g_F = dos_formula(E_F, *example)
g_plain = g_plateau * 2 / np.pi * np.sqrt(E_F / E_ring)
alpha_hot = np.sqrt(2 * h2m * kT / m_ex)

print("TESTS (dimensionless)")
print(f"largest DOS error, momentum grid: {grid_error:.1e}")
print(f"largest plateau error, quadrature: {flat_error:.1e}")
print(f"relative DOS excess at E = 0.01 ER: {onset:.3e}")
print("EXAMPLE INPUTS (rough, GaN regime)")
print(f"in-plane mass: {m_ex:.2f} m0; axial mass: {mz_ex:.2f} m0")
print(f"alpha: {alpha_ex:.1e} eV nm")
print(f"hbar^2/m0: {h2m:.6f} eV nm^2")
print(f"temperature: {T:.0f} K; mobility: {mobility:.0f} cm2/Vs")
print(f"relative permittivity: {eps_r:.0f}; band gap: {gap_eV:.1f} eV")
print(f"cubic terms beta, gamma: {beta_ex:.1e}, {gamma_ex:.1e} eV nm^3")
print("PLATEAU")
print(f"ring radius kR: {k_ring:.4e} nm^-1")
print(f"plateau width ER: {E_ring:.4e} eV")
print(f"ER / kB: {E_ring * sc.e / sc.k * 1e3:.2f} mK")
print(f"plateau DOS g0: {g_plateau * 1e21:.4e} cm^-3 eV^-1")
print(f"density filling the plateau: {n_cross * 1e21:.4e} cm^-3")
print("NEGLECTED EFFECTS")
print(f"thermal energy at 300 K: {kT:.5f} eV")
print(f"ER / thermal energy: {t_ex:.3e}")
print(f"Nc without splitting, 300 K: {Nc_plain * 1e21:.4e} cm^-3")
print(f"relative rise of Nc by splitting: {thermal_ratio(t_ex) - 1:.3e}")
print(f"lifetime broadening hbar/tau: {broadening:.3e} eV")
print(f"mobility for hbar/tau = ER: {mobility_needed:.2e} cm2/Vs")
print(f"electron spacing radius at filling: {spacing:.1f} nm")
print(f"Coulomb energy at that radius: {coulomb / spacing:.2e} eV")
print(f"donor Bohr radius: {bohr:.2f} nm; binding: {donor:.4f} eV")
print(f"Mott density estimate: {mott * 1e21:.2e} cm^-3")
print(f"relative DOS shift by cubic terms, E = 0: {cubic_ex:.2e}")
print(f"nonparabolicity scale ER / gap: {E_ring / gap_eV:.1e}")
print(f"field dropping ER over 1/kR: {tilt_field:.2e} MV/cm")
print("DEVICE DENSITY, T = 0")
print(f"density: {n_dev * 1e21:.1e} cm^-3")
print(f"Fermi level above crossing: {E_F:.5f} eV")
print(f"Fermi wavevector: {k_F:.4f} nm^-1")
print(f"in-plane spin splitting there: {2 * alpha_ex * k_F:.3e} eV")
print(f"relative DOS rise by splitting, at equal E: {g_F / g_plain - 1:.2e}")
print(f"beta kF^2 / alpha: {beta_ex * k_F**2 / alpha_ex:.3f}")
print(f"gamma kF^2 / alpha: {gamma_ex * k_F**2 / alpha_ex:.3f}")
print(f"alpha for ER = thermal energy, 300 K: {alpha_hot:.4f} eV nm")
print("OK")
```

Output:

```
TESTS (dimensionless)
largest DOS error, momentum grid: 1.8e-05
largest plateau error, quadrature: 0.0e+00
relative DOS excess at E = 0.01 ER: 2.109e-04
EXAMPLE INPUTS (rough, GaN regime)
in-plane mass: 0.20 m0; axial mass: 0.20 m0
alpha: 1.0e-03 eV nm
hbar^2/m0: 0.076200 eV nm^2
temperature: 300 K; mobility: 1000 cm2/Vs
relative permittivity: 10; band gap: 3.4 eV
cubic terms beta, gamma: 1.0e-03, 3.0e-04 eV nm^3
PLATEAU
ring radius kR: 2.6247e-03 nm^-1
plateau width ER: 1.3123e-06 eV
ER / kB: 15.23 mK
plateau DOS g0: 1.0964e+18 cm^-3 eV^-1
density filling the plateau: 1.4389e+12 cm^-3
NEGLECTED EFFECTS
thermal energy at 300 K: 0.02585 eV
ER / thermal energy: 5.076e-05
Nc without splitting, 300 K: 2.2445e+18 cm^-3
relative rise of Nc by splitting: 1.015e-04
lifetime broadening hbar/tau: 5.788e-03 eV
mobility for hbar/tau = ER: 4.41e+06 cm2/Vs
electron spacing radius at filling: 549.5 nm
Coulomb energy at that radius: 2.62e-04 eV
donor Bohr radius: 2.65 nm; binding: 0.0272 eV
Mott density estimate: 8.44e+17 cm^-3
relative DOS shift by cubic terms, E = 0: -5.17e-06
nonparabolicity scale ER / gap: 3.9e-07
field dropping ER over 1/kR: 3.44e-08 MV/cm
DEVICE DENSITY, T = 0
density: 1.0e+18 cm^-3
Fermi level above crossing: 0.01823 eV
Fermi wavevector: 0.3093 nm^-1
in-plane spin splitting there: 6.187e-04 eV
relative DOS rise by splitting, at equal E: 7.20e-05
beta kF^2 / alpha: 0.096
gamma kF^2 / alpha: 0.029
alpha for ER = thermal energy, 300 K: 0.1404 eV nm
OK
```
